# Thermal Multiphonon Capture Weight for Displaced Oscillators of Equal Frequency: test program

```python
"""
Result under test: thermal p-phonon weight of two displaced oscillators of equal frequency,
  W_p = exp(-S(2n+1)) * ((n+1)/n)**(p/2) * I_p(2 S sqrt(n(n+1))),
S = Huang-Rhys factor, n = Bose occupation, p = net number of phonons emitted,
I_p = modified Bessel function. The electronic coupling is constant (Condon).
Coordinates: q is dimensionless (ground state exp(-q^2/2)), x = a + a^dagger = sqrt(2) q,
and the final oscillator is centred at q = sqrt(2 S).
Reference side: overlaps by real-space quadrature, followed by explicit thermal sums.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import comb, factorial, ive, roots_genlaguerre

K_EV = const.k / const.e
HBAR_EV = const.hbar / const.e
N_INITIAL, N_FINAL = 61, 122
GRID = np.linspace(-22.0, 32.0, 5401)
STEP = GRID[1] - GRID[0]


def oscillator_functions(q, count):
    """Normalized harmonic-oscillator eigenfunctions 0..count-1 on the points q."""
    phi = np.zeros((count, q.size))
    phi[0] = np.pi ** -0.25 * np.exp(-q ** 2 / 2)
    phi[1] = np.sqrt(2.0) * q * phi[0]
    for k in range(1, count - 1):
        phi[k + 1] = np.sqrt(2 / (k + 1)) * q * phi[k] - np.sqrt(k / (k + 1)) * phi[k - 1]
    return phi


def overlap_table(S, slope=0.0, ratio=1.0):
    """<final m | 1 + slope*x | initial n>; ratio = final / initial frequency."""
    initial = oscillator_functions(GRID, N_INITIAL)
    shifted = np.sqrt(ratio) * (GRID - np.sqrt(2 * S))
    final = ratio ** 0.25 * oscillator_functions(shifted, N_FINAL)
    return (final * (1 + slope * np.sqrt(2) * GRID)) @ initial.T * STEP


def bose(t):
    """Bose occupation; t = kT / phonon energy."""
    return 1 / np.expm1(1 / t)


def populations(t):
    y = np.exp(-1 / t)
    return (1 - y) * y ** np.arange(N_INITIAL)


def direct_weight(table, p, t):
    return np.diagonal(table ** 2 * populations(t), offset=-p).sum()


def bessel_weight(p, S, nbar):
    z = 2 * S * np.sqrt(nbar * (nbar + 1))
    log_factor = z - S * (2 * nbar + 1) + 0.5 * p * np.log((nbar + 1) / nbar)
    return np.exp(log_factor) * ive(np.abs(p), z)


def classical_weight(p, S, t):
    return np.exp(-(S - p) ** 2 / (4 * S * t)) / np.sqrt(4 * np.pi * S * t)


# ---------------- example inputs (round model values) ----------------
phonon = 0.040          # eV
S = 25.0
p = 10
T = 300.0               # K
coupling = 0.010        # eV, electron confined to the coupling volume
volume = 1e-21          # cm^3 (1 nm^3)
traps = 1e16            # cm^-3
pulse = 1e14            # cm^-3
mobility = 10.0         # cm^2/Vs
mass = 0.34             # electron masses
permittivity = 12.0
disorder = 0.050        # eV, standard deviation of trap level
slope = 0.05            # relative change of coupling per unit x
soft_ratio = 0.95
capture_radius = 1e-7   # cm
kT = K_EV * T
t = kT / phonon
nbar = bose(t)
gap = p * phonon

# ---------------- tests ----------------
table = overlap_table(S)
small_S = 2.3
small_table = overlap_table(small_S)
worst = 0.0
for s_value, tab in ((S, table), (small_S, small_table)):
    for temp in (150.0, 300.0, 500.0):
        tt = K_EV * temp / phonon
        orders = np.arange(-8, 41)
        direct = np.array([direct_weight(tab, int(k), tt) for k in orders])
        formula = bessel_weight(orders, s_value, bose(tt))
        assert np.allclose(direct, formula, rtol=1e-8, atol=1e-13)
        worst = max(worst, np.max(np.abs(direct - formula)))

# generating function and moments from the explicit double sum
emitted = np.arange(N_FINAL)[:, None] - np.arange(N_INITIAL)[None, :]
probability = table ** 2 * populations(t)
for theta in (0.2, 0.9, 2.5):
    double_sum = np.sum(probability * np.exp(1j * emitted * theta))
    closed = np.exp(-S * (2 * nbar + 1) + S * (nbar + 1) * np.exp(1j * theta)
                    + S * nbar * np.exp(-1j * theta))
    assert abs(double_sum - closed) < 1e-9
total = probability.sum()
mean = (probability * emitted).sum()
variance = (probability * (emitted - mean) ** 2).sum()
assert abs(total - 1) < 1e-9
assert abs(mean - S) < 1e-7
assert abs(variance - S * (2 * nbar + 1)) < 1e-5

# displacement-operator identities in a truncated basis
size = 150
lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)


def displacement(d):
    return expm(d * lower.T - np.conj(d) * lower)


alpha, theta = 1.3, 0.9
product = displacement(-alpha) @ displacement(alpha * np.exp(1j * theta))
combined = (np.exp(1j * alpha ** 2 * np.sin(theta))
            * displacement(alpha * (np.exp(1j * theta) - 1)))
assert np.allclose(product[:30, :30], combined[:30, :30], atol=1e-10)
delta = 0.8 + 0.5j
y = np.exp(-1 / t)
thermal_mean = np.sum((1 - y) * y ** np.arange(60) * np.diag(displacement(delta))[:60])
assert abs(thermal_mean - np.exp(-abs(delta) ** 2 * (nbar + 0.5))) < 1e-10
levels = np.arange(300)
for k in range(6):
    assert np.isclose((1 - y) * np.sum(y ** levels * comb(levels, k)), nbar ** k, rtol=1e-10)

# detailed balance, zero-temperature limit, classical limit
balance = direct_weight(small_table, -3, t) / direct_weight(small_table, 3, t)
assert np.isclose(balance, np.exp(-3 / t), rtol=1e-8)
poisson = np.exp(-S) * S ** p / factorial(p)
assert np.isclose(table[p, 0] ** 2, poisson, rtol=1e-8)
assert np.isclose(bessel_weight(p, S, bose(0.04)), poisson, rtol=1e-6)
hot_ratio = bessel_weight(p, S, bose(5.0)) / classical_weight(p, S, 5.0)
assert abs(hot_ratio - 1) < 0.01

# activation energy: derivative of explicit sums against the three-term formula
W = bessel_weight(p, S, nbar)
curvature = bessel_weight(p + 1, S, nbar) + bessel_weight(p - 1, S, nbar) - 2 * W
activation = phonon * nbar * (nbar + 1) * S * curvature / W
h = 1e-4
beta = 1 / t
log_high = np.log(direct_weight(table, p, 1 / (beta * (1 + h))))
log_low = np.log(direct_weight(table, p, 1 / (beta * (1 - h))))
numeric_activation = -phonon * (log_high - log_low) / (2 * h * beta)
assert np.isclose(activation, numeric_activation, rtol=1e-5)

# coupling linear in the coordinate
crossing = (S - p) / np.sqrt(S)
linear_ratio = direct_weight(overlap_table(S, slope=slope), p, t) / direct_weight(table, p, t)
assert np.isclose(linear_ratio, (1 + slope * crossing) ** 2, rtol=1e-8)

# ---------------- neglected effects ----------------
def smeared(energy, weights, line_energies):
    """Line density (1/eV) averaged over a Gaussian spread of trap levels."""
    g = np.exp(-(energy - line_energies) ** 2 / (2 * disorder ** 2))
    return np.sum(weights * g) / (disorder * np.sqrt(2 * np.pi))


orders = np.arange(-40, 101)
lines = bessel_weight(orders, S, nbar)
base = smeared(gap, lines, orders * phonon)
assert np.isclose(base, smeared(gap, probability, emitted * phonon), rtol=1e-7)
disorder_ratio = base * phonon / W

nodes, node_weights = roots_genlaguerre(40, 0.5)
kinetic = sum(w * smeared(gap + e * kT, lines, orders * phonon)
              for e, w in zip(nodes, node_weights)) / node_weights.sum()
kinetic_ratio = kinetic / base

soft_table = overlap_table(S, ratio=soft_ratio)
assert np.allclose((soft_table ** 2).sum(axis=0)[:8], 1, atol=1e-7)
soft_energy = phonon * (soft_ratio * np.arange(N_FINAL)[:, None]
                        - np.arange(N_INITIAL)[None, :])
soft_density = smeared(gap, soft_table ** 2 * populations(t), soft_energy)

mode_a, mode_b = 0.030, 0.050
relaxation = S * phonon
S_a, S_b = relaxation / 2 / mode_a, relaxation / 2 / mode_b
two_weights = np.outer(bessel_weight(orders, S_a, bose(kT / mode_a)),
                       bessel_weight(orders, S_b, bose(kT / mode_b)))
two_energy = orders[:, None] * mode_a + orders[None, :] * mode_b
two_density = smeared(gap, two_weights, two_energy)

rydberg = const.value("Rydberg constant times hc in eV") * mass / permittivity ** 2


def sommerfeld_integrand(u):
    s = 2 * np.pi * np.sqrt(rydberg / kT) / u
    return 4 / np.sqrt(np.pi) * u ** 2 * np.exp(-u ** 2) * s / (-np.expm1(-s))


sommerfeld = quad(sommerfeld_integrand, 0, 10)[0]
diffusion_limit = 4 * np.pi * mobility * kT * capture_radius


def band_density(temp):
    per_m3 = 2 * (mass * const.m_e * const.k * temp / (2 * np.pi * const.hbar ** 2)) ** 1.5
    return per_m3 * 1e-6


def emission_ratio(temp):
    return band_density(temp) / traps * np.exp(-gap / (K_EV * temp))


landau_zener = (2 * np.pi * coupling ** 2
                / (phonon ** 2 * np.sqrt(S) * np.sqrt(2 * nbar + 1)))

# ---------------- results ----------------
prefactor = 2 * np.pi / HBAR_EV * coupling ** 2 * volume / phonon
capture = prefactor * W
z = 2 * S * np.sqrt(nbar * (nbar + 1))
classical = classical_weight(p, S, t)

print("INPUTS (round model values)")
print(f"phonon energy = {phonon*1e3:.0f} meV; S = {S:.0f}; p = {p}; T = {T:.0f} K")
print(f"energy released = {gap:.2f} eV; relaxation energy = {relaxation:.2f} eV")
print(f"coupling = {coupling*1e3:.0f} meV in {volume*1e21:.0f} nm^3")
print(f"empty traps = {traps:.1e} cm^-3; pulse density = {pulse:.1e} cm^-3")
print(f"mobility = {mobility:.0f} cm2/Vs; mass = {mass:.2f} m_e; permittivity = {permittivity:.0f}")
print("WEIGHT AT 300 K")
print(f"kT = {kT*1e3:.2f} meV; Bose occupation = {nbar:.4f}")
print(f"exp(-S(2n+1)) = {np.exp(-S*(2*nbar+1)):.4e}")
print(f"((n+1)/n)^(p/2) = {((nbar+1)/nbar)**(p/2):.4e}")
print(f"Bessel argument = {z:.3f}; I_p = {ive(p, z)*np.exp(z):.4e}")
print(f"W_p from Bessel formula = {W:.5e}")
print(f"W_p from explicit overlaps = {direct_weight(table, p, t):.5e}")
print(f"largest absolute difference in all weight tests = {worst:.1e}")
print(f"sum = {total:.6f}; mean p = {mean:.4f}; variance = {variance:.4f}")
print(f"W_p at zero temperature = {poisson:.4e}; thermal gain = {W/poisson:.2f}")
print(f"classical weight = {classical:.4e}; Bessel/classical = {W/classical:.3f}")
print(f"Bessel/classical at kT = 5 phonon energies = {hot_ratio:.4f}")
print(f"classical barrier = {(relaxation-gap)**2/(4*relaxation)*1e3:.1f} meV")
print(f"local activation energy of W_p = {activation*1e3:.2f} meV")
print("CAPTURE AND PHOTOCONDUCTIVITY")
print(f"capture coefficient per unit weight = {prefactor:.3e} cm^3/s")
for temp in (200.0, 300.0, 400.0):
    weight = bessel_weight(p, S, bose(K_EV * temp / phonon))
    c = prefactor * weight
    print(f"T = {temp:.0f} K: W_p = {weight:.3e}; C = {c:.3e} cm^3/s; "
          f"lifetime = {1e6/(c*traps):.3f} us")
print(f"initial photoconductivity = {const.e*mobility*pulse:.3e} S/cm")
print(f"largest filled trap fraction = {pulse/traps:.3f}")
print("NEGLECTED EFFECTS AT 300 K (factors on capture unless stated)")
print(f"trap-level disorder of {disorder*1e3:.0f} meV: {disorder_ratio:.3f}")
print(f"thermal kinetic energy of electrons: {kinetic_ratio:.3f}")
print(f"final frequency times {soft_ratio:.2f}, same displacement: {soft_density/base:.3f}")
print(f"two modes, {mode_a*1e3:.0f} and {mode_b*1e3:.0f} meV, "
      f"S = {S_a:.2f} and {S_b:.2f}: {two_density/base:.3f}")
print(f"coupling slope {slope:.2f} per unit x, crossing x = {crossing:.2f}: {linear_ratio:.4f}")
print(f"band-wave density enhancement at a point centre of charge +1 (not a total capture factor): {sommerfeld:.2f}")
print(f"diffusion-limited C, radius {capture_radius*1e7:.0f} nm = {diffusion_limit:.2e} cm^3/s")
print(f"C / diffusion limit = {capture/diffusion_limit:.2e}")
print(f"emission/capture rate (relaxed centre, equal spin degeneracy empty and filled): 300 K {emission_ratio(300.0):.2e}; 400 K {emission_ratio(400.0):.2e}")
print(f"band density of states = {band_density(T):.2e} cm^-3; "
      f"pulse/band = {pulse/band_density(T):.1e}")
print(f"Landau-Zener exponent at rms velocity = {landau_zener:.3f}")
print("verified")
```

Running it gives:

```
INPUTS (round model values)
phonon energy = 40 meV; S = 25; p = 10; T = 300 K
energy released = 0.40 eV; relaxation energy = 1.00 eV
coupling = 10 meV in 1 nm^3
empty traps = 1.0e+16 cm^-3; pulse density = 1.0e+14 cm^-3
mobility = 10 cm2/Vs; mass = 0.34 m_e; permittivity = 12
WEIGHT AT 300 K
kT = 25.85 meV; Bose occupation = 0.2704
exp(-S(2n+1)) = 1.8690e-17
((n+1)/n)^(p/2) = 2.2901e+03
Bessel argument = 29.303; I_p = 7.0648e+10
W_p from Bessel formula = 3.02381e-03
W_p from explicit overlaps = 3.02381e-03
largest absolute difference in all weight tests = 8.0e-14
sum = 1.000000; mean p = 25.0000; variance = 38.5186
W_p at zero temperature = 3.6498e-04; thermal gain = 8.28
classical weight = 2.1591e-03; Bessel/classical = 1.400
Bessel/classical at kT = 5 phonon energies = 1.0017
classical barrier = 90.0 meV
local activation energy of W_p = 53.31 meV
CAPTURE AND PHOTOCONDUCTIVITY
capture coefficient per unit weight = 2.386e-08 cm^3/s
T = 200 K: W_p = 1.248e-03; C = 2.979e-11 cm^3/s; lifetime = 3.357 us
T = 300 K: W_p = 3.024e-03; C = 7.216e-11 cm^3/s; lifetime = 1.386 us
T = 400 K: W_p = 5.200e-03; C = 1.241e-10 cm^3/s; lifetime = 0.806 us
initial photoconductivity = 1.602e-04 S/cm
largest filled trap fraction = 0.010
NEGLECTED EFFECTS AT 300 K (factors on capture unless stated)
trap-level disorder of 50 meV: 1.122
thermal kinetic energy of electrons: 1.527
final frequency times 0.95, same displacement: 1.781
two modes, 30 and 50 meV, S = 16.67 and 10.00: 1.014
coupling slope 0.05 per unit x, crossing x = 3.00: 1.3225
band-wave density enhancement at a point centre of charge +1 (not a total capture factor): 7.93
diffusion-limited C, radius 1 nm = 3.25e-07 cm^3/s
C / diffusion limit = 2.22e-04
emission/capture rate (relaxed centre, equal spin degeneracy empty and filled): 300 K 9.49e-05; 400 K 6.99e-03
band density of states = 4.97e+18 cm^-3; pulse/band = 2.0e-05
Landau-Zener exponent at rms velocity = 0.063
verified
```
